**Phase correlation of a tunnel junction fed by a resonant NiCr line**

**Problem**

A small tunnel junction is biased through a NiCr thin-film line of length ℓ = 1 mm and width w = 0.05 mm. The far end of the line is held by an ideal voltage source, which is a short circuit for fluctuations. The line is in equilibrium at T = 1 K. The model uses these assumed parameters:

- sheet resistance R_s = 3 Ω per square
- characteristic impedance without loss Z₀ = 100 Ω
- wave velocity without loss v = 1.25 × 10⁸ m/s
- junction capacitance C = 10 fF

The resistance, inductance and capacitance per length, r, l and c, are independent of frequency, with l = Z₀/v and c = 1/(Z₀v). Tunnelling is weak enough that the junction acts on the line as the capacitance C alone.

Let φ(t) = (e/ħ)∫U dt be the fluctuating phase, where U is the voltage fluctuation across the junction and e > 0. Time dependence is e^{iωt}, and R_K = h/e² = 2.58 × 10⁴ Ω.

(a) Derive ⟨e^{iφ(t)}e^{−iφ(0)}⟩ = e^{J(t)} for an arbitrary linear impedance Z(ω) in parallel with C.

(b) Find the dc value of Re Z_t, its first maximum and the minimum that follows, where Z_t = 1/(iωC + 1/Z).

(c) Evaluate J at t = τ and t = 3τ, where τ = ℓ/v is the one-way travel time.

**Solution**

**(a) The correlation function**

*Oscillator network.* Represent Z_t by a series chain of parallel LC circuits with capacitances C_k and inductances L_k. Their frequencies are ω_k = 1/√(L_kC_k). Dissipation arises when the ω_k become dense. With the causal prescription ω → ω − i0, the chain has

Z_t(ω) = Σ_k (iω/C_k)/(ω_k² − ω²),

Re Z_t(ω) = Σ_k (π/2C_k)[δ(ω − ω_k) + δ(ω + ω_k)].  (1)

*Fluctuations.* The junction flux is the sum of the mode fluxes, so φ = (e/ħ)Σ_kΦ_k. For each mode,

Φ_k = √(ħ/2C_kω_k) (a_k + a_k†).

In thermal equilibrium 1 + 2⟨a_k†a_k⟩ = coth(ħω_k/2k_BT). Hence

⟨φ(t)φ(0)⟩ = Σ_k (e²/2ħC_kω_k)[coth(ħω_k/2k_BT) cos ω_kt − i sin ω_kt].  (2)

This is the fluctuation-dissipation theorem for the network: the weights 1/C_k that set Re Z_t also set the fluctuations.

*Exponentials.* The commutator [φ(t), φ(0)] is a number, so

e^{iφ(t)}e^{−iφ(0)} = e^{i[φ(t)−φ(0)]} e^{[φ(t),φ(0)]/2}.

The thermal state is Gaussian with zero mean, which gives ⟨e^{iA}⟩ = e^{−⟨A²⟩/2} for any A linear in the a_k and a_k†. With A = φ(t) − φ(0) and ⟨φ(t)²⟩ = ⟨φ(0)²⟩, the exponents combine to

J(t) = ⟨φ(t)φ(0)⟩ − ⟨φ(0)²⟩.

Insert (2), use e²/ħ = 2π/R_K, and replace the sum by an integral through (1):

**J(t) = 2∫₀^∞ (dω/ω) [Re Z_t(ω)/R_K] {coth(ħω/2k_BT)(cos ωt − 1) − i sin ωt}.**  (3)

For finite Re Z_t(0) the integrand stays finite as ω → 0, because cos ωt − 1 is proportional to ω² there.

*Meaning of the imaginary part.* A current step I applied to the chain at t = 0 produces the voltage u(t) = I Σ_k sin(ω_kt)/(C_kω_k). Comparison with the sine term of J gives

Im J(t) = −(π/R_K) u(t)/I for t > 0.  (4)

**(b) The line impedance**

At distance y from the junction, the voltage and current obey

−dV/dy = (r + iωl)I, −dI/dy = iωcV.

With V(ℓ) = 0 and γ = √[(r + iωl)iωc], the solution gives

Z = V(0)/I(0) = [(r + iωl)/γ] tanh γℓ.  (5)

The total resistance is

R = rℓ = R_sℓ/w = (3 Ω)(1 mm)/(0.05 mm) = 60.0 Ω.

The travel time is

τ = ℓ/v = (1 mm)/(1.25 × 10⁸ m/s) = 8.00 ps.

Define x = ωτ, ρ = R/Z₀ = 0.600 and κ = Z₀C/τ = 0.125. Then

Z/Z₀ = (ρ + ix)(tanh g)/g, g = √[ix(ρ + ix)],

Z_t/Z₀ = 1/(iκx + Z₀/Z).  (6)

For ρ → 0 this becomes Z = iZ₀ tan x, and Z_t has poles where cot x = κx. The first of these lossless standing waves lies at x = 1.40, or f = x/(2πτ) = 27.8 GHz. With the loss retained, (6) gives:

| Feature of Re Z_t | ωτ | f (GHz) | Re Z_t (Ω) |
|---|---|---|---|
| dc | 0 | 0 | 60.0 |
| first maximum | 1.33 | 26.5 | 310 |
| following minimum | 2.68 | 53.3 | 22.5 |

The standing wave thus raises Re Z_t above the dc resistance at the maximum, and lowers it below that resistance at the minimum.

**(c) The phase correlation**

Put b = ħ/(2k_BTτ) = 0.477 and write J = −A − iB. Equation (3) becomes

A(t) = (2Z₀/R_K)∫₀^∞ (dx/x) Re(Z_t/Z₀) coth(bx)[1 − cos(xt/τ)],

B(t) = (2Z₀/R_K)∫₀^∞ (dx/x) Re(Z_t/Z₀) sin(xt/τ).

All quantities in these integrals are dimensionless, and the prefactor is 2(100 Ω)/(2.58 × 10⁴ Ω) = 0.00775.

*Cutting off the integrals.* The numerical integration stops at X = 180. The omitted part can be bounded. At high frequency Z_t → 1/(iωC), so the chain must satisfy Σ_k1/C_k = 1/C. Equation (1) then gives

∫₀^∞ Re Z_t dω = π/(2C), or ∫₀^∞ Re(Z_t/Z₀) dx = π/(2κ).

Since Re Z_t ≥ 0, 1/x ≤ 1/X and coth(bx) ≤ coth(bX) beyond the cutoff, the error of A or B is at most

(2Z₀/R_K)(2/X) coth(bX)[π/(2κ) − ∫₀^X Re(Z_t/Z₀) dx] = 3.1 × 10⁻⁵.

*Results.* Numerical integration gives:

| t | t (ps) | A = −Re J | B = −Im J (rad) | modulus of e^J |
|---|---|---|---|---|
| τ | 8.00 | 0.0328 | 0.0147 | 0.968 |
| 3τ | 24.0 | 0.0847 | 0.00434 | 0.919 |

Therefore

⟨e^{iφ(τ)}e^{−iφ(0)}⟩ = 0.968 e^{−i(0.0147)},

⟨e^{iφ(3τ)}e^{−iφ(0)}⟩ = 0.919 e^{−i(0.00434)}.

*Interpretation.* By (4), B equals π/R_K times the voltage per unit current step. At t = τ the wave launched by the step has not yet returned to the junction. The condition V(ℓ) = 0 inverts the voltage wave on reflection, and its front returns at 2τ. At 3τ the inverted echo has reduced B to less than half its value at τ. The standing waves in Re Z_t(ω) and this echo in Im J(t) are therefore two descriptions of the same reflection.